# Why one expansion coefficient fails for thermal strain in textured NiSi: a program that tests the result

```python
"""
Result under test: thermal strain of orthorhombic NiSi is a tensor with three
coefficients (a, b, c axes; b contracts on heating), so one coefficient cannot
in general give the strain or the clamped-film stress: both depend on texture.
For film normal m the mean in-plane stress is
    E/(1-nu) * (alpha_s - (trace(alpha) - m.alpha.m)/2) * dT.
Symbols: alpha = film expansion tensor (1/K), alpha_s = substrate coefficient,
E, nu = film Young modulus and Poisson ratio, dT = final minus initial
temperature. Tensile stress is positive. Material inputs are rough values.
"""
from itertools import permutations
import numpy as np
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize

PPM = 1e-6
GPA = 1e9
I3 = np.eye(3)
alpha = np.array([40.0, -40.0, 35.0]) * PPM
alpha_s = 3.0 * PPM
cell = np.array([0.52, 0.33, 0.56])          # nm, axes a, b, c
T_start, T_end = 600.0, 300.0                # K
dT = T_end - T_start
E, nu = 150.0 * GPA, 0.30
M_film = E / (1 - nu)
names = "abc"


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def along(n, coeff=alpha):
    return float(np.sum(coeff * n**2))


# --- Lattice geometry: numerical temperature derivatives of the heated cell ---
def log_rate(measure):
    h = 1.0
    return np.log(measure(cell * (1 + alpha * h))
                  / measure(cell * (1 - alpha * h))) / (2 * h)


for index in ([1, 0, 0], [0, 1, 0], [1, 2, 1], [3, 1, 2], [0, 1, 3]):
    index = np.array(index, float)
    row_rate = log_rate(lambda L: np.linalg.norm(index * L))
    assert abs(row_rate - along(unit(index * cell))) < 1e-11
    normal = unit(index / cell)
    spacing_rate = log_rate(lambda L: 1 / np.linalg.norm(index / L))
    assert abs(spacing_rate - along(normal)) < 1e-11
    # two material vectors lying in the plane, carried along by the heated cell
    pair = null_space(normal[None, :]).T / cell
    area_rate = log_rate(
        lambda L: np.linalg.norm(np.cross(pair[0] * L, pair[1] * L)))
    assert abs(area_rate - (alpha.sum() - along(normal))) < 1e-11
volume_rate = log_rate(lambda L: np.linalg.det(np.diag(L)))
assert abs(volume_rate - alpha.sum()) < 1e-11

# --- Orientation average and spread, by quadrature over the sphere ---
nodes, node_weights = np.polynomial.legendre.leggauss(40)
azimuth = 2 * np.pi * np.arange(16) / 16
directions, weights = [], []
for u, w in zip(nodes, node_weights):
    r = np.sqrt(1 - u * u)
    for p in azimuth:
        directions.append([r * np.cos(p), u, r * np.sin(p)])
        weights.append(w / 2 / len(azimuth))
directions, weights = np.array(directions), np.array(weights)
alpha_dir = directions**2 @ alpha
alpha_mean = alpha.sum() / 3
alpha_rms = np.sqrt(2 / 15 * np.sum((alpha - alpha_mean)**2))
assert abs(weights @ alpha_dir - alpha_mean) < 1e-12
assert abs(np.sqrt(weights @ (alpha_dir - alpha_mean)**2) - alpha_rms) < 1e-12

# --- Directions that contract on heating: integral against a direct count ---
def edge_cosine(p):
    across = alpha[0] * np.cos(p)**2 + alpha[2] * np.sin(p)**2
    return np.sqrt(across / (across - alpha[1]))


contracting = 1 - quad(edge_cosine, 0, 2 * np.pi)[0] / (2 * np.pi)
count = 200000
k = np.arange(count)
u = 1 - (2 * k + 1) / count
p = k * np.pi * (3 - np.sqrt(5))
spiral = np.column_stack([np.sqrt(1 - u*u) * np.cos(p), u,
                          np.sqrt(1 - u*u) * np.sin(p)])
assert abs(np.mean(spiral**2 @ alpha < 0) - contracting) < 2e-3
zero_tilt = {}
for j in (0, 2):
    tilt = np.arctan(np.sqrt(-alpha[1] / alpha[j]))
    n = np.cos(tilt) * I3[1] + np.sin(tilt) * I3[j]
    stretched = np.linalg.norm(n * (1 + alpha * 1.0))
    assert abs(stretched - 1) < 1e-8     # only second-order strain remains
    zero_tilt[names[j]] = np.degrees(tilt)

# --- Clamped film: full three-dimensional solve with a traction-free surface ---
lam = E * nu / ((1 + nu) * (1 - 2 * nu))
mu = E / (2 * (1 + nu))
C_iso = (lam * np.einsum('ij,kl->ijkl', I3, I3)
         + mu * (np.einsum('ik,jl->ijkl', I3, I3)
                 + np.einsum('il,jk->ijkl', I3, I3)))


def solve_film(m, coeff=alpha, C=C_iso):
    """Stress and elastic strain (crystal axes) for film normal m."""
    P = I3 - np.outer(m, m)
    strain = dT * (alpha_s * P - np.diag(coeff))
    free = [(np.outer(m, v) + np.outer(v, m)) / 2 for v in I3]
    A = np.column_stack([np.tensordot(C, f, 2) @ m for f in free])
    x = np.linalg.solve(A, -np.tensordot(C, strain, 2) @ m)
    strain = strain + sum(xi * f for xi, f in zip(x, free))
    return np.tensordot(C, strain, 2), strain


def mean_stress(m, coeff=alpha, C=C_iso):
    return np.trace(solve_film(m, coeff, C)[0]) / 2


def in_plane_coeff(m):
    return (alpha.sum() - along(m)) / 2


for m in list(I3) + [unit([1, 2, 3]), unit([-2, 1, 0.5])]:
    P = I3 - np.outer(m, m)
    e = P @ (alpha_s * I3 - np.diag(alpha)) @ P * dT
    formula = E / (1 + nu) * (e + nu / (1 - nu) * np.trace(e) * P)
    stress, strain = solve_film(m)
    assert np.allclose(stress, formula, atol=1e-8 * E)
    assert abs(np.trace(stress) / 2
               - M_film * (alpha_s - in_plane_coeff(m)) * dT) < 1e-8 * E
    assert np.isclose(np.sum(stress * strain), np.sum(formula * e), rtol=1e-8)

# Control: equal coefficients remove the texture dependence.
equal = np.full(3, alpha_mean)
control = [mean_stress(m, equal) for m in list(I3) + [unit([1, 2, 3])]]
assert np.ptp(control) < 1e-8 * E
one_coefficient = M_film * (alpha_s - alpha_mean) * dT
assert abs(control[0] - one_coefficient) < 1e-8 * E

# --- Textured polycrystalline films: average of separately solved grains ---
grain = np.array([mean_stress(m) for m in directions])


def texture(k):
    w = weights * np.exp(k * (directions[:, 1]**2 - 1))
    return w / w.sum()


for k in (-6.0, 0.0, 10.0):
    w = texture(k)
    moments = w @ directions**2
    predicted = M_film * (alpha_s - np.sum(alpha * (1 - moments)) / 2) * dT
    assert abs(w @ grain - predicted) < 1e-8 * E
random_mean = weights @ grain
random_rms = np.sqrt(weights @ (grain - random_mean)**2)
assert abs(random_mean - one_coefficient) < 1e-8 * E
assert abs(random_rms - M_film * abs(dT) * alpha_rms / 2) < 1e-8 * E
fibre = texture(10.0)
fibre_moment, fibre_mean = fibre @ directions[:, 1]**2, fibre @ grain
k_zero = brentq(lambda k: texture(k) @ grain, -40, 0)
moment_zero = texture(k_zero) @ directions[:, 1]**2
side = (alpha[0] + alpha[2]) / 2
moment_formula = (2 * alpha_s - alpha[1] - side) / (side - alpha[1])
assert abs(moment_zero - moment_formula) < 1e-6
rms_zero = np.sqrt(texture(k_zero) @ grain**2)

# --- Special normal with isotropic in-plane expansion, found by minimization ---
def anisotropy(x):
    m = unit([x[0], 1, x[1]])
    t = null_space(m[None, :])
    return np.ptp(np.linalg.eigvalsh(t.T @ np.diag(alpha / PPM) @ t))


best = minimize(anisotropy, [0.5, 0.3], method='Nelder-Mead',
                options=dict(xatol=1e-9, fatol=1e-9, maxiter=2000))
special = unit([best.x[0], 1, best.x[1]])
special_tilt = np.degrees(np.arccos(special[1]))
special_formula = np.degrees(np.arcsin(np.sqrt(
    (alpha[0] - alpha[2]) / (alpha[0] - alpha[1]))))
assert best.fun < 1e-5 and abs(special[2]) < 1e-5
assert abs(special_tilt - special_formula) < 1e-3
assert abs(in_plane_coeff(special) - alpha[2]) < 1e-10

# --- Size of neglected effects ---
flow_strength = 1.0 * GPA
t_film, t_wafer, grain_width = 20e-9, 775e-6, 200e-9
M_wafer = 180.0 * GPA
soft_hard = []
for f in permutations([0.8, 1.0, 1.2]):
    s = np.array(f)**0.25
    soft_hard.append(C_iso * np.einsum('i,j,k,l->ijkl', s, s, s, s))
aniso = np.array([[mean_stress(m, C=C) for C in soft_hard] for m in I3])
assert aniso[1].min() > max(aniso[0].max(), aniso[2].max())
drift = 0.30
drift_factor = quad(lambda T: 1 + drift * (T - T_end) / (T_start - T_end),
                    T_end, T_start)[0] / (T_start - T_end)
alpha_drift = alpha * np.array([1, drift_factor, 1])
drifted = [mean_stress(m, alpha_drift) for m in I3]
finite = np.max(np.abs(np.expm1(alpha * dT) / (alpha * dT) - 1))
# force and moment balance of wafer plus film, unit mismatch strain;
# unknowns: mid-plane strain and curvature times wafer thickness
ratio = M_film * t_film / (M_wafer * t_wafer)
z = 0.5 * (1 + t_film / t_wafer)
balance = np.array([[1 + ratio, ratio * z],
                    [ratio * z, 1 / 12 + ratio * z * z]])
mid, bend = np.linalg.solve(balance, [-ratio, -ratio * z])
relief = -(mid + bend * z)
edge_fraction = 1 - (1 - 2 * t_film / grain_width)**2

# --- Output ---
print("Inputs (rough, rounded)")
print("alpha a, b, c (ppm/K):", *(f"{x/PPM:.1f}" for x in alpha))
print(f"substrate alpha: {alpha_s/PPM:.1f} ppm/K")
print("cell a, b, c (nm):", *(f"{x:.2f}" for x in cell))
print(f"cooling: {T_start:.0f} K to {T_end:.0f} K, dT = {dT:.0f} K")
print(f"E = {E/GPA:.0f} GPa, nu = {nu:.2f}, E/(1-nu) = {M_film/GPA:.1f} GPa")
print("Directions")
print(f"volume coefficient: {volume_rate/PPM:.1f} ppm/K")
print(f"one third of it (mean): {alpha_mean/PPM:.2f} ppm/K")
print(f"rms spread over directions: {alpha_rms/PPM:.2f} ppm/K")
print("free strain a, b, c on cooling (%):",
      *(f"{100*x*dT:.3f}" for x in alpha))
print(f"free strain from mean coefficient: {100*alpha_mean*dT:.3f} %")
print(f"fraction of directions contracting on heating: {contracting:.3f}")
for j in "ac":
    print(f"zero expansion in b-{j} plane: {zero_tilt[j]:.1f} deg from b")
print("Clamped film, by axis along the normal")
for i, m in enumerate(I3):
    stress, strain = solve_film(m)
    others = [j for j in range(3) if j != i]
    mises = np.sqrt(1.5 * np.sum((stress - np.trace(stress) / 3 * I3)**2))
    energy = 0.5 * np.sum(stress * strain) * t_film
    print(f"{names[i]}: mean in-plane alpha {in_plane_coeff(m)/PPM:.2f} ppm/K, "
          f"mean stress {np.trace(stress)/2/GPA:.3f} GPa")
    print("   elastic strain:", ", ".join(
        f"{names[j]} {100*strain[j, j]:.3f} %" for j in others))
    print("   stress:", ", ".join(
        f"{names[j]} {stress[j, j]/GPA:.3f} GPa" for j in others))
    print(f"   von Mises {mises/GPA:.3f} GPa, energy {energy:.3f} J/m2")
    print(f"   cooling to reach flow strength: "
          f"{abs(dT)*flow_strength/mises:.0f} K")
print(f"one-coefficient mean stress: {one_coefficient/GPA:.3f} GPa")
print(f"random film: mean {random_mean/GPA:.3f} GPa, "
      f"grain rms spread {random_rms/GPA:.3f} GPa")
print(f"b fibre with spread: <m_b^2> = {fibre_moment:.3f}, "
      f"mean {fibre_mean/GPA:.3f} GPa")
print(f"zero mean stress at <m_b^2> = {moment_zero:.4f}, "
      f"grain rms {rms_zero/GPA:.3f} GPa")
print(f"isotropic in-plane case: normal {special_tilt:.2f} deg from b toward a")
print(f"   its in-plane alpha {in_plane_coeff(special)/PPM:.2f} ppm/K, "
      f"stress {mean_stress(special)/GPA:.3f} GPa")
print("Neglected effects")
print(f"assumed flow strength: {flow_strength/GPA:.1f} GPa")
for i in range(3):
    print(f"{names[i]} normal, 20% axial stiffness scaling: mean stress "
          f"{aniso[i].min()/GPA:.3f} to {aniso[i].max()/GPA:.3f} GPa")
print(f"alpha_b larger by {100*drift:.0f} % at {T_start:.0f} K: mean stress "
      "a, b, c (GPa):", *(f"{x/GPA:.3f}" for x in drifted))
print(f"finite-strain correction to free axis strains: up to {100*finite:.2f} % of each")
print(f"film {t_film*1e9:.0f} nm, wafer {t_wafer*1e6:.0f} um, "
      f"wafer modulus {M_wafer/GPA:.0f} GPa")
print(f"overall wafer stretching and bending relieve {100*relief:.4f} % of the mean mismatch")
print(f"grain width {grain_width*1e9:.0f} nm: area within one thickness "
      f"of an edge {100*edge_fraction:.0f} %")
print(f"50 K error in stress-free temperature, constant alpha: {100*50/abs(dT):.1f} % of stress")
print("success")
```

It prints:

```
Inputs (rough, rounded)
alpha a, b, c (ppm/K): 40.0 -40.0 35.0
substrate alpha: 3.0 ppm/K
cell a, b, c (nm): 0.52 0.33 0.56
cooling: 600 K to 300 K, dT = -300 K
E = 150 GPa, nu = 0.30, E/(1-nu) = 214.3 GPa
Directions
volume coefficient: 35.0 ppm/K
one third of it (mean): 11.67 ppm/K
rms spread over directions: 23.14 ppm/K
free strain a, b, c on cooling (%): -1.200 1.200 -1.050
free strain from mean coefficient: -0.350 %
fraction of directions contracting on heating: 0.305
zero expansion in b-a plane: 45.0 deg from b
zero expansion in b-c plane: 46.9 deg from b
Clamped film, by axis along the normal
a: mean in-plane alpha -2.50 ppm/K, mean stress -0.354 GPa
   elastic strain: b -1.290 %, c 0.960 %
   stress: b -1.652 GPa, c 0.945 GPa
   von Mises 2.276 GPa, energy 0.304 J/m2
   cooling to reach flow strength: 132 K
b: mean in-plane alpha 37.50 ppm/K, mean stress 2.218 GPa
   elastic strain: a 1.110 %, c 0.960 %
   stress: a 2.304 GPa, c 2.131 GPa
   von Mises 2.223 GPa, energy 0.460 J/m2
   cooling to reach flow strength: 135 K
c: mean in-plane alpha 0.00 ppm/K, mean stress -0.193 GPa
   elastic strain: a 1.110 %, b -1.290 %
   stress: a 1.192 GPa, b -1.577 GPa
   von Mises 2.406 GPa, energy 0.336 J/m2
   cooling to reach flow strength: 125 K
one-coefficient mean stress: 0.557 GPa
random film: mean 0.557 GPa, grain rms spread 0.744 GPa
b fibre with spread: <m_b^2> = 0.893, mean 1.951 GPa
zero mean stress at <m_b^2> = 0.1097, grain rms 0.372 GPa
isotropic in-plane case: normal 14.48 deg from b toward a
   its in-plane alpha 35.00 ppm/K, stress 2.057 GPa
Neglected effects
assumed flow strength: 1.0 GPa
a normal, 20% axial stiffness scaling: mean stress -0.723 to 0.019 GPa
b normal, 20% axial stiffness scaling: mean stress 1.981 to 2.450 GPa
c normal, 20% axial stiffness scaling: mean stress -0.588 to 0.204 GPa
alpha_b larger by 30 % at 600 K: mean stress a, b, c (GPa): -0.546 2.218 -0.386
finite-strain correction to free axis strains: up to 0.60 % of each
film 20 nm, wafer 775 um, wafer modulus 180 GPa
overall wafer stretching and bending relieve 0.0123 % of the mean mismatch
grain width 200 nm: area within one thickness of an edge 36 %
50 K error in stress-free temperature, constant alpha: 16.7 % of stress
success
```
